# The Focus-Independent Point of a Three-Beam Lithographic Image: verification in Python

```python
# Result under test: with an on-axis coherent source, orders 0 and +-1 only, and
# equal first orders, the intensity a quarter pitch from any image peak equals
# a0**2 at every defocus (scalar or TE light).
# a0, a1: zeroth and first order amplitudes; pitch: mask period at image scale;
# z: defocus in air; theta: first-order angle; phi: first-order focus phase.
# Intensities are relative to an open mask. Lengths are in nm.
import numpy as np
from scipy.optimize import brentq, minimize_scalar

wavelength, NA, pitch, opening = 248.0, 0.60, 600.0, 300.0
sigma = 0.30
K = 2 * np.pi / pitch
sin_t = wavelength / pitch
cos_t = np.sqrt(1 - sin_t**2)
a0 = opening / pitch
a1 = np.sin(np.pi * opening / pitch) / np.pi
quarter = pitch / 4


def phi(z):
    return 2 * np.pi * z * (1 - cos_t) / wavelength


def mask_orders(width):
    """Fourier coefficients by midpoint quadrature of the mask itself."""
    n = 6000
    u = (np.arange(n) + 0.5) / n - 0.5
    mask = (np.abs(u) < width / (2 * pitch)).astype(float)
    return {m: np.mean(mask * np.exp(-2j * np.pi * m * u)) for m in range(-3, 4)}


orders = mask_orders(opening)


def image(x, z, coeff=orders, sx=0.0, sy=0.0, pupil=None):
    """Sum of plane waves that pass the pupil, for one source direction."""
    field = 0j
    for m, c in coeff.items():
        ux = sx + m * wavelength / pitch
        if ux**2 + sy**2 <= NA**2:
            factor = 1.0 if pupil is None else pupil.get(m, 1.0)
            kz = 2 * np.pi * np.sqrt(1 - ux**2 - sy**2) / wavelength
            field = field + c * factor * np.exp(1j * (m * K * x + kz * z))
    return np.abs(field)**2


def close(a, b, tol=1e-6):
    return np.max(np.abs(np.asarray(a) - np.asarray(b))) < tol


# Order amplitudes and the three-beam condition
assert sin_t <= NA < 2 * sin_t
assert close(orders[0], a0) and close(orders[1], a1) and close(orders[-1], a1)


# The closed field must satisfy the Helmholtz equation
def closed_field(x, z):
    carrier = np.exp(2j * np.pi * z / wavelength)
    return carrier * (a0 + 2 * a1 * np.exp(-1j * phi(z)) * np.cos(K * x))


k0 = 2 * np.pi / wavelength
for x, z in [(20.0, 100.0), (110.0, 450.0), (260.0, -300.0)]:
    lap = (closed_field(x + 1, z) + closed_field(x - 1, z) + closed_field(x, z + 1)
           + closed_field(x, z - 1) - 4 * closed_field(x, z))
    # second-order differences with a 1 nm step err by about 5e-5 here
    assert abs(lap / k0**2 + closed_field(x, z)) < 2e-4

# Image formula, positions of all peaks, and quarter-pitch intensity
xgrid = np.arange(-300.0, 300.0, 1.0)
for z in [-500.0, 0.0, 150.0, 300.0, 600.0, 1000.0]:
    I = image(xgrid, z)
    u = np.cos(K * xgrid)
    assert close(I, a0**2 + 4*a0*a1*np.cos(phi(z))*u + 4*a1**2*u**2)
    peaks = xgrid[(I > np.roll(I, 1)) & (I > np.roll(I, -1))]
    assert len(peaks) > 0 and np.all(np.abs(peaks) % (pitch / 2) == 0)
    for xp in peaks:
        assert close(image(xp + quarter, z), a0**2)
        assert close(image(xp - quarter, z), a0**2)

# Only the quarter-pitch points are independent of focus
stack = np.array([image(xgrid, z) for z in np.linspace(-700, 700, 41)])
fixed = xgrid[np.ptp(stack, axis=0) < 1e-9]
assert np.array_equal(fixed, [-quarter, quarter])

# Other mask openings: same place, level (opening/pitch)**2
for width in [250.0, 350.0]:
    for z in [0.0, 300.0]:
        assert close(image(quarter, z, mask_orders(width)), (width / pitch)**2)


# Edge slope
def log_slope(z):
    h = 0.01
    d = (image(quarter + h, z) - image(quarter - h, z)) / (2 * h)
    return pitch / 2 * abs(d) / image(quarter, z)


for z in [0.0, 300.0, 600.0, 1000.0]:
    assert close(log_slope(z), 4*np.pi*a1/a0*abs(np.cos(phi(z))), 1e-4)

# Onset of an extra feature, and loss of edge slope
z_extra = wavelength * np.arccos(a1 / a0) / (2 * np.pi * (1 - cos_t))
z_flat = wavelength / (4 * (1 - cos_t))
fine = np.arange(-300.0, 300.0, 0.5) + 0.13
for z, count in [(0.9 * z_extra, 2), (1.1 * z_extra, 4)]:
    above = image(fine, z) > a0**2
    assert np.sum(above != np.roll(above, 1)) == count
assert log_slope(z_flat) < 1e-4


# Width of the central bright feature at threshold T
def width_at(T, z):
    return 2 * brentq(lambda x: image(x, z) - T, 0, 200)


for T in [0.20, 0.25, 0.30]:
    for z in [0.0, 300.0]:
        root = (-a0*np.cos(phi(z)) + np.sqrt(T - (a0*np.sin(phi(z)))**2)) / (2*a1)
        assert close(width_at(T, z), 2 * np.arccos(root) / K, 1e-3)

# Pupil phases and one tilted source point: measure from the moved peak
aberration = {1: np.exp(0.7j), -1: np.exp(-0.2j)}
for kwargs in [{"pupil": aberration}, {"sx": 0.05}]:
    for z in [0.0, 200.0, 400.0]:
        start = xgrid[np.argmax(image(xgrid, z, **kwargs))]
        best = minimize_scalar(lambda x: -image(x, z, **kwargs), method="bounded",
                               bounds=(start - 3, start + 3), options={"xatol": 1e-9})
        if "pupil" in kwargs:
            shift = (best.x + 0.9 / (2 * K)) / (pitch / 2)
            assert abs(shift - round(shift)) < 1e-6
        for side in (-1, 1):
            assert close(image(best.x + side * quarter, z, **kwargs), a0**2)

# Unequal first orders
imbalance = 0.05
uneven = {1: 1 + imbalance / 2, -1: 1 - imbalance / 2}
delta = imbalance * a1
for z in [0.0, 300.0, -300.0]:
    expected = a0**2 + delta**2 + 2*a0*delta*np.sin(phi(z))
    assert close(image(quarter, z, pupil=uneven), expected)


# Extended disk source; Gauss nodes in radius squared, uniform angles
def source_points(fill):
    nodes, weights = np.polynomial.legendre.leggauss(8)
    angles = 2 * np.pi * (np.arange(24) + 0.5) / 24
    return [(fill*NA*np.sqrt((t+1)/2)*np.cos(a), fill*NA*np.sqrt((t+1)/2)*np.sin(a),
             w / 48) for t, w in zip(nodes, weights) for a in angles]


def source_image(x, z, fill):
    return sum(w * image(x, z, sx=sx, sy=sy) for sx, sy, w in source_points(fill))


assert sin_t + sigma * NA <= NA < 2 * sin_t - sigma * NA
for z in [150.0, 300.0]:
    mean_sin2 = 0.0
    for sx, sy, w in source_points(sigma):
        kz_plus = k0 * np.sqrt(1 - (sx + sin_t)**2 - sy**2)
        kz_minus = k0 * np.sqrt(1 - (sx - sin_t)**2 - sy**2)
        mean_sin2 += w * np.sin((kz_plus - kz_minus) * z / 2)**2
    assert close(source_image(quarter, z, sigma), a0**2 + 4*a1**2*mean_sin2)
small = 0.03
extra = source_image(quarter, 50.0, small) - a0**2
law = 4 * a1**2 * (k0 * 50.0 * sin_t / cos_t)**2 * (small * NA)**2 / 4
assert abs(extra / law - 1) < 2e-3   # next terms are of order (small*NA)**2


# TM light, in air and in resist
def tm_image(x, z, n, first_factor):
    field = np.zeros(2, complex)
    for m in (-1, 0, 1):
        s = m * sin_t / n
        c = np.sqrt(1 - s**2)
        amp = orders[m] * (first_factor if m else 1.0)
        field += amp * np.array([c, -s]) * np.exp(1j * (m*K*x + n*k0*c*z))
    return np.sum(np.abs(field)**2)


def tm_transmission(s, n):
    ci, ct = np.sqrt(1 - s**2), np.sqrt(1 - (s / n)**2)
    # unknowns r, t: continuity of tangential electric and magnetic fields
    r, t = np.linalg.solve([[ci, ct], [-1.0, n]], [ci, 1.0])
    assert close(t, 2 * ci / (n * ci + ct), 1e-12)
    return t


n_resist = 1.7
ratio = tm_transmission(sin_t, n_resist) / tm_transmission(0.0, n_resist)
tm_air = a0**2 + 4 * a1**2 * sin_t**2
tm_resist = a0**2 + 4 * a1**2 * (ratio * sin_t / n_resist)**2
for z in [0.0, 300.0, 700.0]:
    assert close(tm_image(quarter, z, 1.0, 1.0), tm_air)
    assert close(tm_image(quarter, z, n_resist, ratio), tm_resist)
unpolarized = (a0**2 + tm_resist) / 2

# Gaussian lateral blur, by direct convolution
blur = 20.0
blurred = a0**2 + 2 * a1**2 * (1 - np.exp(-2 * K**2 * blur**2))
offset = np.linspace(-8 * blur, 8 * blur, 2001)
kernel = np.exp(-offset**2 / (2 * blur**2))
kernel /= kernel.sum()
for z in [0.0, 300.0]:
    assert close(np.sum(kernel * image(quarter - offset, z)), blurred)

# Flare, absorption and substrate reflection: rough sizes
flare, density = 0.02, 0.5
with_flare = (1 - flare) * a0**2 + flare * density
absorption, thickness = 0.5, 0.4     # 1/um and um
bottom = np.exp(-absorption * thickness)
reflectance = 0.005
threshold_dose = 6.0


def percent(value):
    return 100 * (value / a0**2 - 1)


print(f"wavelength {wavelength:.0f} nm, NA {NA:.2f}, pitch {pitch:.0f} nm")
print(f"mask opening {opening:.0f} nm, quarter pitch {quarter:.0f} nm")
print(f"sin theta {sin_t:.4f}, cos theta {cos_t:.4f}")
print(f"second-order sine {2*sin_t:.4f}")
print(f"a0 {a0:.4f}, a1 {a1:.4f}, a0^2 {a0**2:.4f}")
print("z (nm), phi (rad), I(0), I(p/4), I(p/2), log-slope x p/2")
for z in [0.0, 150.0, 300.0, 600.0, 1000.0]:
    print(f"{z:5.0f} {phi(z):.4f} {image(0, z):.4f} {image(quarter, z):.4f} "
          f"{image(pitch/2, z):.4f} {log_slope(z):.3f}")
print(f"extra feature prints beyond defocus {z_extra:.1f} nm")
print(f"edge slope vanishes at defocus {z_flat:.1f} nm")
print("threshold, width at z=0 (nm), width at z=300 nm (nm)")
for T in [0.20, 0.25, 0.30]:
    print(f"{T:.2f} {width_at(T, 0.0):.2f} {width_at(T, 300.0):.2f}")
for width in [250.0, 350.0]:
    level = image(quarter, 300.0, mask_orders(width))
    print(f"opening {width:.0f} nm: I(p/4) at z=300 nm {level:.4f}")
print(f"resist threshold dose {threshold_dose:.1f} mJ/cm2")
print(f"open-mask dose for a0^2 threshold {threshold_dose/a0**2:.1f} mJ/cm2")
print(f"Neglected effects; partial coherence sigma {sigma:.2f}:")
for z in [0.0, 150.0, 300.0]:
    value = source_image(quarter, z, sigma)
    print(f"  z={z:.0f} nm: I(p/4) {value:.4f}, change {percent(value):.1f} %")
partial_width = 2 * brentq(lambda x: source_image(x, 300.0, sigma) - a0**2, 0, 200)
print(f"  width at threshold a0^2, z=300 nm: {partial_width:.1f} nm")
print(f"TM in air: I(p/4) {tm_air:.4f}, change {percent(tm_air):.1f} %")
print(f"resist index {n_resist:.1f}, relative TM transmission {ratio:.4f}")
print(f"TM in resist: {tm_resist:.4f}, change {percent(tm_resist):.1f} %")
print(f"unpolarized in resist: {unpolarized:.4f}, {percent(unpolarized):.1f} %")
print(f"blur rms {blur:.0f} nm: {blurred:.4f}, change {percent(blurred):.1f} %")
print(f"flare {100*flare:.0f} %, mean mask transmission {density:.1f}:")
print(f"  I(p/4) {with_flare:.4f}, change {percent(with_flare):.1f} %")
print(f"first-order amplitude difference {100*imbalance:.0f} % of a1:")
for z in [-300.0, 300.0]:
    value = image(quarter, z, pupil=uneven)
    print(f"  z={z:.0f} nm: I(p/4) {value:.4f}, change {percent(value):.1f} %")
print(f"absorption {absorption:.1f} /um, resist thickness {thickness:.1f} um")
print(f"  intensity left at resist bottom {100*bottom:.1f} %")
print(f"substrate reflectance {100*reflectance:.1f} %, standing-wave range:")
print(f"  {(1-np.sqrt(reflectance))**2:.3f} to {(1+np.sqrt(reflectance))**2:.3f}"
      " times the incident zeroth-order intensity")
print("success")
```

Output:

```
wavelength 248 nm, NA 0.60, pitch 600 nm
mask opening 300 nm, quarter pitch 150 nm
sin theta 0.4133, cos theta 0.9106
second-order sine 0.8267
a0 0.5000, a1 0.3183, a0^2 0.2500
z (nm), phi (rad), I(0), I(p/4), I(p/2), log-slope x p/2
    0 0.0000 1.2919 0.2500 0.0187 8.000
  150 0.3398 1.2555 0.2500 0.0551 7.543
  300 0.6796 1.1504 0.2500 0.1601 6.222
  600 1.3593 0.7889 0.2500 0.5216 1.679
 1000 2.2655 0.2477 0.2500 1.0628 5.121
extra feature prints beyond defocus 388.7 nm
edge slope vanishes at defocus 693.4 nm
threshold, width at z=0 (nm), width at z=300 nm (nm)
0.20 315.85 321.26
0.25 300.00 300.00
0.30 285.67 282.06
opening 250 nm: I(p/4) at z=300 nm 0.1736
opening 350 nm: I(p/4) at z=300 nm 0.3403
resist threshold dose 6.0 mJ/cm2
open-mask dose for a0^2 threshold 24.0 mJ/cm2
Neglected effects; partial coherence sigma 0.30:
  z=0 nm: I(p/4) 0.2500, change 0.0 %
  z=150 nm: I(p/4) 0.2599, change 4.0 %
  z=300 nm: I(p/4) 0.2877, change 15.1 %
  width at threshold a0^2, z=300 nm: 316.5 nm
TM in air: I(p/4) 0.3192, change 27.7 %
resist index 1.7, relative TM transmission 0.9764
TM in resist: 0.2728, change 9.1 %
unpolarized in resist: 0.2614, 4.6 %
blur rms 20 nm: 0.2670, change 6.8 %
flare 2 %, mean mask transmission 0.5:
  I(p/4) 0.2550, change 2.0 %
first-order amplitude difference 5 % of a1:
  z=-300 nm: I(p/4) 0.2403, change -3.9 %
  z=300 nm: I(p/4) 0.2603, change 4.1 %
absorption 0.5 /um, resist thickness 0.4 um
  intensity left at resist bottom 81.9 %
substrate reflectance 0.5 %, standing-wave range:
  0.864 to 1.146 times the incident zeroth-order intensity
success
```
